# Constant relaxation time at any field: shifted equilibria and exact Ohm's law: test program

```python
"""
Result under test: the steady uniform Boltzmann equation with constant
relaxation time tau,
    q . grad_k f + f = f0,      q = F tau / hbar,   F = force on a carrier,
has the solution  f(k) = integral_0^inf ds exp(-s) f0(k - s q),
and for a parabolic band the mean velocity is exactly F tau / m.

Reduced symbols: kappa = hbar k / sqrt(m kB T) (component along the force),
u = (F tau / m) / sqrt(kB T / m), time in units of tau, energy in kB T.
Example: electrons in the central valley of GaAs, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity
from scipy.sparse.linalg import splu, spsolve
from scipy.special import expit, gammaincc, log_ndtr


def maxwell(kappa):
    return np.exp(-kappa**2 / 2) / np.sqrt(2 * np.pi)


def closed_form(kappa, u):
    """Superposition of shifted Maxwellians, integrated analytically."""
    return np.exp(1 / (2 * u**2) - kappa / u + log_ndtr(kappa - 1 / u)) / u


def grid_and_operator(u, step=0.01):
    """Grid and finite-difference matrix of (1 + u d/dkappa)."""
    kappa = np.arange(-9.0, 9.0 + 45 * u, step)
    size = len(kappa)
    derivative = diags([1, -8, 8, -1], [-2, -1, 1, 2],
                       shape=(size, size)) / (12 * step)
    return kappa, step, (identity(size) + u * derivative).tocsc()


def solve_steady(u):
    kappa, step, operator = grid_and_operator(u)
    return kappa, step, spsolve(operator, maxwell(kappa))


def fraction_above(threshold, u):
    """Fraction of carriers (3D) with energy above threshold (in kB T)."""
    edge = np.sqrt(2 * threshold)
    below = quad(lambda x: closed_form(x, u)
                 * (1 - np.exp(-(threshold - x * x / 2))),
                 -edge, edge, limit=200, epsabs=1e-11)[0]
    return 1 - below


# ---- Example parameters (rough typical values for GaAs) ----
e, hbar, kB = const.e, const.hbar, const.k
mass_ratio = 0.067
mass = mass_ratio * const.m_e
tau = 0.3e-12            # s
temperature = 300.0      # K
density = 1e22           # m^-3
fields = np.array([0.3, 1.0, 3.0]) * 1e5   # V/m
alpha_per_eV = 0.6       # nonparabolicity
phonon_eV = 0.036        # optical phonon energy
valley_eV = 0.3          # satellite valley threshold
gap_eV = 1.42
tau_energy = 1e-12       # s, energy relaxation time
heat_capacity = 1.8e6    # J/(m^3 K)

thermal_energy = kB * temperature
thermal_eV = thermal_energy / e
thermal_speed = np.sqrt(thermal_energy / mass)
mobility = e * tau / mass
drift = mobility * fields
u_values = drift / thermal_speed
u_high = u_values[-1]

# ---- Steady equation solved on a grid, against the closed form ----
largest_error = 0.0
grid_drift = []
for u in list(u_values) + [3.0]:
    kappa, step, f = solve_steady(u)
    largest_error = max(largest_error,
                        np.max(np.abs(f - closed_form(kappa, u))))
    norm = step * f.sum()
    mean = step * (kappa * f).sum() / norm
    variance = step * ((kappa - mean)**2 * f).sum() / norm
    third = step * ((kappa - mean)**3 * f).sum() / norm
    assert abs(norm - 1) < 1e-6
    assert abs(mean - u) < 1e-6 * max(1, u)
    assert abs(variance - 1 - u**2) < 1e-5 * (1 + u**2)
    assert abs(third - 2 * u**3) < 1e-4 * (1 + u**3)
    grid_drift.append(mean * thermal_speed)
assert largest_error < 1e-6

# Superposition integral by direct quadrature, against the closed form
for point in (-1.0, 0.5, 3.0):
    direct = quad(lambda s: np.exp(-s) * maxwell(point - u_high * s),
                  0, 40, limit=200)[0]
    assert abs(direct - closed_form(point, u_high)) < 1e-8

# ---- Switch-on of the field: time stepping against the formula ----
kappa, step, operator = grid_and_operator(u_high)
time_step, end_time = 0.005, 1.0
unit = identity(len(kappa), format="csc")
implicit = splu((unit + time_step / 2 * operator).tocsc())
explicit = (unit - time_step / 2 * operator).tocsr()
source = maxwell(kappa)
f_time = source.copy()
for _ in range(int(round(end_time / time_step))):
    f_time = implicit.solve(explicit @ f_time + time_step * source)
nodes, weights = np.polynomial.legendre.leggauss(40)
ages = end_time * (nodes + 1) / 2
f_formula = np.exp(-end_time) * maxwell(kappa - u_high * end_time)
for age, weight in zip(ages, weights * end_time / 2):
    f_formula += weight * np.exp(-age) * maxwell(kappa - u_high * age)
assert np.max(np.abs(f_time - f_formula)) < 1e-5
transient_ratio = step * (kappa * f_time).sum() / u_high
assert abs(transient_ratio - (1 - np.exp(-end_time))) < 1e-5

# ---- Degenerate 2D gas, tilted mass tensor, solved by Fourier transform ----
points, box = 512, 60.0
axis = -15.0 + box / points * np.arange(points)
kx, ky = np.meshgrid(axis, axis, indexing="ij")
inverse_mass = np.array([[1.2, 0.4], [0.4, 0.8]])
energy = 0.5 * (inverse_mass[0, 0] * kx**2 + inverse_mass[1, 1] * ky**2
                + 2 * inverse_mass[0, 1] * kx * ky)
fermi = expit(5.0 - energy)
shift = np.array([1.0, 0.7])
conjugate = 2 * np.pi * np.fft.fftfreq(points, box / points)
cx, cy = np.meshgrid(conjugate, conjugate, indexing="ij")
f2 = np.fft.ifft2(np.fft.fft2(fermi)
                  / (1 + 1j * (shift[0] * cx + shift[1] * cy))).real
assert f2.min() > -1e-8 and f2.max() < 1
assert abs(f2.sum() / fermi.sum() - 1) < 1e-9
mean_k = np.array([(kx * f2).sum(), (ky * f2).sum()]) / f2.sum()
velocity_2d = inverse_mass @ mean_k
ohmic_2d = inverse_mass @ shift
error_2d = np.max(np.abs(velocity_2d - ohmic_2d))
assert error_2d < 1e-7
energy_rise_2d = (energy * (f2 - fermi)).sum() / fermi.sum()
assert abs(energy_rise_2d - shift @ ohmic_2d) < 1e-6

# ---- Random collision histories observed at one late instant ----
rng = np.random.default_rng(7)
carriers, observe = 300000, 20.0
last_collision = np.zeros(carriers)
next_collision = rng.exponential(size=carriers)
while True:
    active = next_collision < observe
    if not active.any():
        break
    last_collision[active] = next_collision[active]
    next_collision[active] += rng.exponential(size=active.sum())
time_since = observe - last_collision
k_sample = rng.normal(size=(3, carriers))
k_sample[0] += u_high * time_since
sample_energy = 0.5 * (k_sample**2).sum(axis=0)
assert abs(time_since.mean() - 1) < 5 / np.sqrt(carriers)
assert abs((time_since > 2).mean() - np.exp(-2)) < 5 * 0.35 / np.sqrt(carriers)
assert (abs(k_sample[0].mean() - u_high)
        < 5 * k_sample[0].std() / np.sqrt(carriers))
assert (abs(sample_energy.mean() - 1.5 - u_high**2)
        < 5 * sample_energy.std() / np.sqrt(carriers))
for level in (phonon_eV, valley_eV):
    expected = fraction_above(level / thermal_eV, u_high)
    counted = (sample_energy > level / thermal_eV).mean()
    assert abs(counted - expected) < 5 * np.sqrt(expected / carriers)

# ---- Cosine band on a periodic grid: Ohm's law fails ----
ring = 400
phase = 2 * np.pi * np.arange(ring) / ring
eye = np.eye(ring)
ring_derivative = (8 * (np.roll(eye, 1, axis=1) - np.roll(eye, -1, axis=1))
                   - (np.roll(eye, 2, axis=1) - np.roll(eye, -2, axis=1))
                   ) / (12 * 2 * np.pi / ring)
ring_f0 = np.exp(2 * np.cos(phase))
ring_f0 /= ring_f0.sum()
mean_cos = (ring_f0 * np.cos(phase)).sum()
cosine_ratio = {}
for theta in (0.5, 1.0, 3.0):
    ring_f = np.linalg.solve(eye + theta * ring_derivative, ring_f0)
    mean_sin = (ring_f * np.sin(phase)).sum()
    assert abs(mean_sin - mean_cos * theta / (1 + theta**2)) < 1e-6
    cosine_ratio[theta] = mean_sin / (theta * mean_cos)


# ---- Neglected effects ----
def nonparabolic_ratio(a, u, order):
    """Drift velocity over u for the band eps (1 + a eps) = kappa^2 / 2."""
    x, wx = np.polynomial.legendre.leggauss(order)
    s, ws = np.polynomial.laguerre.laggauss(order)
    k = 6 * (x + 1)
    eps = k**2 / (1 + np.sqrt(1 + 2 * a * k**2))
    wk = wx * k**2 * np.exp(-eps)
    along = k[:, None, None] * x[None, :, None] + u * s[None, None, :]
    across2 = (k**2)[:, None, None] * (1 - x**2)[None, :, None]
    speed = along / np.sqrt(1 + 2 * a * (along**2 + across2))
    total = np.einsum("i,j,k,ijk->", wk, wx, ws, speed)
    return total / (wk.sum() * wx.sum() * u)


a_band = alpha_per_eV * thermal_eV
assert abs(nonparabolic_ratio(1e-9, u_high, 40) - 1) < 1e-6
band_ratio = [nonparabolic_ratio(a_band, u, 60) for u in u_values]
band_shift = max(abs(nonparabolic_ratio(a_band, u, 40) - r)
                 for u, r in zip(u_values, band_ratio))
assert band_shift < 1e-5

phonon_equilibrium = gammaincc(1.5, phonon_eV / thermal_eV)
valley_equilibrium = gammaincc(1.5, valley_eV / thermal_eV)
assert abs(fraction_above(phonon_eV / thermal_eV, 0.01)
           - phonon_equilibrium) < 1e-3

# Rate proportional to sqrt(mean energy), heating set by tau_energy:
# r = tau / tau(zero field) obeys r^2 (1 + A r) = 1
heating = e * fields * drift * tau_energy / (1.5 * thermal_energy)
hot_ratio = [brentq(lambda r: r * r * (1 + A * r) - 1, 0, 1) for A in heating]

band_density = 2 * (mass * thermal_energy / (2 * np.pi * hbar**2))**1.5


def fermi_integral(power, eta):
    return quad(lambda x: x**power * expit(eta - x), 0, 60, limit=200)[0]


eta_fermi = brentq(lambda eta: 2 / np.sqrt(np.pi) * fermi_integral(0.5, eta)
                   - density / band_density, -12, 5)
degeneracy_ratio = (fermi_integral(1.5, eta_fermi)
                    / fermi_integral(0.5, eta_fermi) / 1.5)

current = density * e * drift
lattice_rate = current[-1] * fields[-1] / heat_capacity
tunnel_distance = gap_eV / fields[-1]
decay_length = hbar / np.sqrt(2 * mass * gap_eV * e)

peak = minimize_scalar(lambda x: -closed_form(x, u_high),
                       bounds=(-0.5, 3), method="bounded").x
assert 0 < peak < u_high

# ---- Output ----
print(f"mass {mass_ratio} m_e, tau {tau*1e12:.2f} ps, T {temperature:.0f} K")
print(f"electron density {density*1e-6:.1e} cm^-3")
print(f"thermal energy kB T = {thermal_eV*1e3:.2f} meV")
print(f"thermal speed sqrt(kB T/m) = {thermal_speed*100:.3e} cm/s")
print(f"mobility e tau/m = {mobility*1e4:.0f} cm^2/(V s)")
print(f"conductivity = {density*e*mobility/100:.2f} S/cm")
for i, field in enumerate(fields):
    u = u_values[i]
    print(f"FIELD {field*1e-5:.1f} kV/cm: u = {u:.4f}")
    print(f"  drift, Ohm's law {drift[i]*100:.4e} cm/s")
    print(f"  drift, grid solution {grid_drift[i]*100:.4e} cm/s")
    print(f"  current density {current[i]*1e-4:.3e} A/cm^2")
    print(f"  shift q = F tau/hbar {e*field*tau/hbar*1e-9:.4f} nm^-1")
    print(f"  mean energy rise {mass*drift[i]**2/e*1e3:.3f} meV")
    print(f"  width temperature along force {temperature*(1+u*u):.1f} K")
    print(f"  skewness {2*u**3/(1+u*u)**1.5:.4f}")
    print(f"  nonparabolic/parabolic drift {band_ratio[i]:.4f}")
    print(f"  rough hot-carrier mobility ratio {hot_ratio[i]:.3f}")
print(f"quadrature shift of nonparabolic ratio {band_shift:.1e}")
print(f"peak at top field: kappa = {peak:.4f} (mean {u_high:.4f})")
print(f"drift at t = tau after switch-on / final = {transient_ratio:.4f}")
print(f"largest grid error of f (reduced units) {largest_error:.1e}")
print(f"2D degenerate gas: velocity error {error_2d:.1e} (reduced)")
for theta, ratio in cosine_ratio.items():
    print(f"cosine band, theta = {theta}: drift/ohmic = {ratio:.4f}")
print(f"above {phonon_eV*1e3:.0f} meV: equilibrium {phonon_equilibrium:.4f}, "
      f"top field {fraction_above(phonon_eV/thermal_eV, u_high):.4f}")
print(f"above {valley_eV*1e3:.0f} meV: equilibrium {valley_equilibrium:.2e}, "
      f"top field {fraction_above(valley_eV/thermal_eV, u_high):.2e}")
print(f"nonparabolicity used {alpha_per_eV} eV^-1")
print(f"energy relaxation time used {tau_energy*1e12:.1f} ps")
print(f"energy rise with that time, constant mobility, top field "
      f"{heating[-1]*1.5*thermal_eV*1e3:.1f} meV")
print(f"degenerate/classical mean energy {degeneracy_ratio:.4f}")
print(f"heat capacity used {heat_capacity*1e-6:.1f} J/(cm^3 K)")
print(f"lattice heating, top field {lattice_rate*1e-6:.1f} K/us")
print(f"gap used {gap_eV} eV; gap/(e E), top field "
      f"{tunnel_distance*1e9:.0f} nm")
print(f"decay length hbar/sqrt(2 m gap) {decay_length*1e9:.2f} nm")
print("OK")
```

Printed output:

```
mass 0.067 m_e, tau 0.30 ps, T 300 K
electron density 1.0e+16 cm^-3
thermal energy kB T = 25.85 meV
thermal speed sqrt(kB T/m) = 2.605e+07 cm/s
mobility e tau/m = 7875 cm^2/(V s)
conductivity = 12.62 S/cm
FIELD 0.3 kV/cm: u = 0.0907
  drift, Ohm's law 2.3626e+06 cm/s
  drift, grid solution 2.3626e+06 cm/s
  current density 3.785e+03 A/cm^2
  shift q = F tau/hbar 0.0137 nm^-1
  mean energy rise 0.213 meV
  width temperature along force 302.5 K
  skewness 0.0015
  nonparabolic/parabolic drift 0.9279
  rough hot-carrier mobility ratio 0.991
FIELD 1.0 kV/cm: u = 0.3023
  drift, Ohm's law 7.8753e+06 cm/s
  drift, grid solution 7.8753e+06 cm/s
  current density 1.262e+04 A/cm^2
  shift q = F tau/hbar 0.0456 nm^-1
  mean energy rise 2.363 meV
  width temperature along force 327.4 K
  skewness 0.0485
  nonparabolic/parabolic drift 0.9223
  rough hot-carrier mobility ratio 0.918
FIELD 3.0 kV/cm: u = 0.9069
  drift, Ohm's law 2.3626e+07 cm/s
  drift, grid solution 2.3626e+07 cm/s
  current density 3.785e+04 A/cm^2
  shift q = F tau/hbar 0.1367 nm^-1
  mean energy rise 21.263 meV
  width temperature along force 546.8 K
  skewness 0.6064
  nonparabolic/parabolic drift 0.8822
  rough hot-carrier mobility ratio 0.670
quadrature shift of nonparabolic ratio 5.2e-14
peak at top field: kappa = 0.6555 (mean 0.9069)
drift at t = tau after switch-on / final = 0.6321
largest grid error of f (reduced units) 1.6e-10
2D degenerate gas: velocity error 7.1e-15 (reduced)
cosine band, theta = 0.5: drift/ohmic = 0.8000
cosine band, theta = 1.0: drift/ohmic = 0.5000
cosine band, theta = 3.0: drift/ohmic = 0.1000
above 36 meV: equilibrium 0.4260, top field 0.5585
above 300 meV: equilibrium 3.65e-05, top field 1.20e-02
nonparabolicity used 0.6 eV^-1
energy relaxation time used 1.0 ps
energy rise with that time, constant mobility, top field 70.9 meV
degenerate/classical mean energy 1.0041
heat capacity used 1.8 J/(cm^3 K)
lattice heating, top field 63.1 K/us
gap used 1.42 eV; gap/(e E), top field 4733 nm
decay length hbar/sqrt(2 m gap) 0.63 nm
OK
```
